# Switched fraction of a ferroelectric with randomly placed nuclei

A voltage step is applied to a ferroelectric layer in a gate stack, with the field opposed to its polarization. Small domains of the favoured polarization appear, their walls move outward, the domains meet, and at last the whole layer has switched. The recorded charge against time is a smooth S-shaped curve. How much of that curve can be calculated without following each domain, and what does its steepness say about the way the domains began?

Let $c(t)$ be the expected fraction of the material that has switched a time $t$ after the step. The material is uniform and much larger than any domain. It is treated in $d$ dimensions: $d=3$ for compact domains in a thick body, $d=2$ for domains that cross a film and spread sideways, and $d=1$ for stripes with two parallel walls. Nuclei appear independently at uniformly random places, start with zero size and never shrink. Every domain has the same convex shape and orientation and grows at constant wall speed $v$. Where domains meet, they merge, and their remaining free walls move on as before.

Two histories of nucleation are to be compared. In the first, $N$ nuclei per unit $d$-dimensional volume are present at $t=0$ and none is added. In the second, there are none at the start, and they appear at a steady rate $J$ per unit volume and unit time in the unswitched material.

Adding up domain volumes would count overlaps more than once. It is easier to choose a fixed point $y$ and ask for the probability that no domain has reached it. Since the material is uniform, this probability is the same for every point, and it equals the expected unswitched fraction $1-c(t)$.

Let $K$ be the shape of a domain whose reach is one unit of length, with the nucleus at the origin, and let $S_d$ be its volume. For balls,

$$
S_1=2,\qquad S_2=\pi,\qquad S_3=\frac{4\pi}{3}.
$$

A nucleus born at place $x'$ and time $t'$ has covered $y$ by time $t$ if $y-x'$ lies in $K$ enlarged by the factor $v(t-t')$. Read backwards, this says that $x'$ lies in a region around $y$, which is the same enlarged shape reflected through a point. Reflection does not change volume, so the dangerous region has volume

$$
B(t-t')=S_d\,[v(t-t')]^d. \tag{1}
$$

The point is unswitched at $t$ if, for every birth time $t'$, no nucleus was born in the corresponding region.

With steady nucleation there is a difficulty. Real nuclei appear only in unswitched material, so where they can appear depends on earlier events, and the births are not independent. The remedy is to add fictitious births, at the same rate $J$, inside the material already switched. These are called phantom nuclei. Births of both kinds together occur everywhere at the rate $J$, independently of the past. The addition is allowed if phantoms never switch a point that the real domains have not already switched.

To show this, let $g(x)$ be the smallest factor by which $K$ must be enlarged to contain $x$. Suppose $x=a k_1$ and $z=b k_2$, with $k_1,k_2$ in $K$ and $a,b>0$. Then

$$
x+z=(a+b)\left[\frac{a}{a+b}k_1+\frac{b}{a+b}k_2\right].
$$

The bracket is a weighted mean of two points of $K$, and so lies in $K$ by convexity. Hence $g(x+z)\le g(x)+g(z)$, which is the triangle inequality. Now let a phantom be born at $(x',t')$ inside a domain that began at $(x_0,t_0')$. Then $g(x'-x_0)\le v(t'-t_0')$. Any point $y$ that the phantom covers by time $t$ obeys $g(y-x')\le v(t-t')$. Therefore

$$
g(y-x_0)\le g(y-x')+g(x'-x_0)\le v(t-t')+v(t'-t_0')=v(t-t_0').
$$

The older domain has covered $y$ as well. If that older domain is itself a phantom, the argument is repeated until a real one is reached.

The last equality is where the growth law enters: the reaches gained in successive intervals add up. They still add if the speed varies in time but is the same for all walls at each moment. They do not if the speed depends on the age of the domain. A speed that rises with age does no harm, since the two shorter reaches then sum to less than the reach of the older domain; a speed that falls with age does. With a radius proportional to the square root of age, a young domain grows faster than an old one, and a phantom born just behind the old wall overtakes it. In 40 simulated histories in two dimensions, 1206 phantoms with linear growth altered none of 8000 sampled points, whereas with parabolic growth 508 points were altered.

For pre-existing nuclei, take $M$ of them in a large volume $V$, with $N=M/V$. One nucleus misses the region of volume $B$ with probability $1-B/V$. The nuclei are independent, so all miss it with probability

$$
\left(1-\frac{B}{V}\right)^M
=\exp\left[M\ln\left(1-\frac{NB}{M}\right)\right]
=\exp\left[-NB-\frac{(NB)^2}{2M}-\dots\right].
$$

As $M\to\infty$ at fixed $N$ and $B$, this tends to $e^{-NB}$. All the nuclei have age $t$, so $B=S_d(vt)^d$ and

$$
c(t)=1-e^{-A_N(t)},\qquad A_N(t)=N S_d v^d t^d. \tag{2}
$$

For steady nucleation, divide the time from 0 to $t$ into short intervals $\Delta t$. The probability of a birth in the dangerous region during the interval at $t_k$ is $J B(t-t_k)\Delta t$, to first order in $\Delta t$. Births in different intervals are independent once phantoms are included, so the probabilities of having none are multiplied:

$$
1-c=\prod_k\left[1-J B(t-t_k)\Delta t\right].
$$

Take the logarithm and use $\ln(1-x)=-x+O(x^2)$. The squared terms sum to something of order $\Delta t$, which vanishes in the limit, and the first-order terms become an integral. With the age $s=t-t'$ as variable,

$$
-\ln(1-c)=J S_d v^d\int_0^t (t-t')^d\,dt'
=J S_d v^d\int_0^t s^d\,ds .
$$

The result is

$$
c(t)=1-e^{-A_J(t)},\qquad
A_J(t)=\frac{J S_d v^d}{d+1}\,t^{d+1}. \tag{3}
$$

Equations (2) and (3) are the two Kolmogorov–Avrami–Ishibashi laws. The quantity $A=-\ln(1-c)$ is the extended volume: the total volume of all domains per unit volume of material, with overlaps counted repeatedly and phantoms included. It can exceed one, while $c$ cannot.

The time exponent is defined by

$$
n=\frac{d\ln A}{d\ln t}
=\frac{d\ln[-\ln(1-c)]}{d\ln t}. \tag{4}
$$

It equals $d$ for pre-existing nuclei and $d+1$ for steady nucleation. The additional power has a simple origin. After time $t$ the steady process has made $Jt$ nuclei per unit volume, with ages spread evenly between 0 and $t$. The mean of $s^d$ over these ages is $t^d/(d+1)$. The growing number supplies one power of time, and the spread of ages supplies the factor $1/(d+1)$ but no further power.

Simulated growth with random nuclei, compared between $t=0.5$ and $t=1$ in units where $v=1$, gave exponents 1.00, 1.99 and 2.99 for pre-existing nuclei in one, two and three dimensions. Steady nucleation gave 1.99, 2.98 and 4.01. Square domains in two dimensions, with steady nucleation, gave 3.01: the shape changes $S_d$ but not the exponent.

An exponent alone therefore does not identify the process. A value of 3 fits both pre-existing nuclei in three dimensions and steady nucleation in two. The dimension must be known from elsewhere, for instance from the film thickness.

If both kinds of nuclei are present, the point must escape both. The survival probabilities multiply, so $A=A_N+A_J$. Write $\dot A$ for the time derivative. Then $t\dot A_N=d\,A_N$ and $t\dot A_J=(d+1)A_J$, where $d$ is the dimension, and

$$
n=\frac{t\dot A}{A}=\frac{d\,A_N+(d+1)A_J}{A_N+A_J}
=d+\frac{A_J}{A_N+A_J}. \tag{5}
$$

The exponent rises from $d$ at early times towards $d+1$ at late times, because $A_J/A_N$ grows in proportion to $t$. A fractional exponent need not mean a fractional dimension.

Random placement matters too. Put one nucleus at each point of a square lattice of unit spacing and let discs grow until they touch, at radius $1/2$. They do not yet overlap, so $c=\pi/4=0.785$. Random nuclei of the same density give $c=1-e^{-\pi/4}=0.544$ at that radius, since many discs already overlap while large gaps remain.

The electrical signal follows from $c$. The polarization goes from $-P_s$ to $+P_s$, so its mean is $P=P_s(2c-1)$, and the switching current density is $j=2P_s\,\dot c$. The ordinary dielectric charging current is left out. Define $t_0$ by $A(t_0)=1$ and set $u=(t/t_0)^n$. Then $c=1-e^{-u}$, and since $\dot u=nu/t$,

$$
\dot c=\frac{n u}{t}e^{-u},\qquad
\frac{d\ln\dot c}{dt}=\frac{n}{t}-\frac1t-\frac{nu}{t}
=\frac{n-1-nu}{t}.
$$

For $n>1$ the last expression is positive at early times and negative later, so there is one peak, at $u_m=(n-1)/n$. Hence

$$
t_m=t_0\left(\frac{n-1}{n}\right)^{1/n},\qquad
t_m\dot c(t_m)=n u_m e^{-u_m}=(n-1)e^{-(n-1)/n}. \tag{6}
$$

The second quantity has no unit and depends on $n$ alone. It is 0.607 for $n=2$ and 1.027 for $n=3$. For $n=1$ the current is largest at the start and then decays.

As an example, take a Pb(Zr,Ti)O$_3$ capacitor 100 nm thick, placed between two metal layers above the oxide of a transistor. The round, only roughly typical values are $P_s=60\ \mu\mathrm{C/cm^2}$, $v=1$ nm/ns, which is 1 µm/µs, and $N=10$ per µm². For comparison, the same film is given steady nucleation with $J=50$ per µm² per µs and no initial nuclei. The domains are taken to cross the film quickly and spread as discs, so $d=2$. Setting $A=1$ in (2) and (3) gives

$$
t_0^{(N)}=\frac{1}{v\sqrt{\pi N}}=\frac{1}{\sqrt{10\pi}}\ \mu\mathrm{s}=178\ \mathrm{ns},
\qquad
t_0^{(J)}=\left(\frac{3}{\pi J v^2}\right)^{1/3}
=\left(\frac{3}{50\pi}\right)^{1/3}\mu\mathrm{s}=267\ \mathrm{ns}.
$$

At 100 ns the switched fractions are 0.270 and 0.051; at 200 ns they are 0.715 and 0.342. For the pre-existing nuclei $A$ goes from $-\ln(1-0.2696)=0.314$ to $-\ln(1-0.715)=1.26$, a factor of $4=2^2$. For steady nucleation it goes from 0.052 to 0.419, a factor of $8=2^3$. The fraction $c$ itself rises by only a factor of 2.7 in the first case, because overlap is already strong. The slope of $\ln c$ gives the exponent only at early times, when $c\approx A$.

The current peaks at 126 ns for pre-existing nuclei, with $j=2\times60\times0.607/0.126\approx577\ \mathrm{A/cm^2}$ when the unrounded values are used, and at 234 ns with 528 A/cm² for steady nucleation. If both sources acted together, then at 200 ns $A_N=1.26$ and $A_J=0.42$, so (5) gives $n=2.25$.

The first neglected effect is the edge of the gate. If nuclei exist only under a square gate of side $L$, the dangerous disc of a point near the edge lies partly outside, where there are none. Its survival probability is $e^{-N|D\cap G|}$, where $|D\cap G|$ is the area common to disc and gate, and the mean must be taken over all points of the gate. At $t=178$ ns, with pre-existing nuclei, the infinite film has $c=0.632$, the 2 µm gate 0.599, and a 0.5 µm gate 0.503. At late times the common area is the whole gate, and the mean unswitched fraction tends to $e^{-NL^2}$. For $L=0.5$ µm this is $e^{-2.5}=0.082$: about 8% of such gates contain no nucleus and, in this model, never switch. In a small device, $c(t)$ is thus an average over many gates and not the curve of each one.

The second is growth through the film. Suppose that nuclei sit at one electrode and that the forward speed is also 1 nm/ns. A domain is then part of a ball, and at height $z$ its lateral radius is $\sqrt{v^2t^2-z^2}$. At early times, with $vt$ below the thickness $h$ and little overlap,

$$
c\approx\frac{N}{h}\int_0^{vt}\pi(v^2t^2-z^2)\,dz
=\frac{2\pi N}{3h}(vt)^3 .
$$

The exponent starts at 3 although there is no nucleation after $t=0$. When $vt\gg h$ the discs at all heights are nearly equal and the exponent approaches 2. At 178 ns the switched fraction is 0.590 instead of 0.632. A finite starting radius $r_c$ acts the other way. With $A=NS_d(r_c+vt)^d$, differentiation gives $n=d\,vt/(r_c+vt)$, which for $r_c=5$ nm is 1.945 at the same time.

A third assumption that can fail in a gate stack is that $v$ is constant. Let the oxide have thickness $t_{ox}$, permittivity $\varepsilon_{ox}$ and an area $\rho$ times that of the ferroelectric, whose own linear permittivity is $\varepsilon_f$. In SI units, the voltage sum and the neutrality of the floating metal between the layers read

$$
V=Eh+E_{ox}t_{ox},\qquad
\varepsilon_0\varepsilon_fE+P=\rho\,\varepsilon_0\varepsilon_{ox}E_{ox}.
$$

Solving the second for $E_{ox}$, inserting it in the first and writing $\lambda=t_{ox}/(\rho\varepsilon_{ox})$ gives

$$
E=\frac{V-\lambda P_s(2c-1)/\varepsilon_0}{h+\varepsilon_f\lambda}. \tag{7}
$$

The field in the ferroelectric falls as switching proceeds. The metal spreads the charge sideways, so the field depends on the mean $c$ and all walls slow down together. For pre-existing nuclei the domains then still share one radius $r$, and $A=\pi N r^2$ remains valid with $\dot r=v$. The exponent becomes

$$
n=\frac{2t\dot r}{r}=2\,\frac{v(t)}{r/t}.
$$

It is twice the ratio of the present speed to the mean speed so far. If the walls slow down, $n<2$.

Take $V=5$ V, 3 nm of SiO$_2$ with $\varepsilon_{ox}=3.9$, $\varepsilon_f=200$ and $\rho=60$. Let the speed vary as $e^{-E_a/E}$ with a rough activation field $E_a=1$ MV/cm, and keep it at 1 nm/ns for $c=1/2$. The field then falls from 0.57 to 0.40 MV/cm and the speed from 1.35 to 0.65 nm/ns. With the law of the infinite film, the slope between 10% and 90% switching is 1.69 instead of 2. The time to reach 63% is 154 ns, shorter than 178 ns, because the walls move faster than the reference speed during the first half. The edge of a 2 µm gate alone lowers the slope to 1.90, and edge and oxide together give about 1.6 and 162 ns. Adding a rough 1.1 V swing of the silicon surface potential, taken as linear in $c$ and centred on $c=1/2$, lowers the slope of the infinite film to 1.53. A real surface potential is far from linear in the charge; a classical treatment of p-type silicon gives slopes from about 1.37 to 1.57 for doping between $10^{16}$ and $10^{18}$ cm$^{-3}$ and flat-band voltages between 0 and $-0.9$ V. If such a curve were read with constant speed and pre-existing nuclei, it would suggest a dimension between one and two, though the domains are discs.

The large area ratio is needed because of the oxide. At equal areas, $P_s$ alone would demand $P_s/(\varepsilon_0\varepsilon_{ox})=174$ MV/cm, far above the breakdown field of SiO$_2$, roughly 10 MV/cm. Complete switching would then require other charge to compensate the polarization. With $\rho=60$ the oxide field at $c=1$ is 3.2 MV/cm, without the silicon swing, and a semiclassical estimate of direct tunnelling in 1 µs gives about $10^{-7}$ of the oxide charge for a 3.1 eV barrier and a tunnelling mass of 0.5 electron masses, or about $2\times10^{-6}$ for a mass of 0.42. This is negligible during the pulse but not in storage: at $V=0$ the oxide holds about 0.85 V, and the same leak halves this within roughly 1 to 10 s. Equation (7) assumes that the floating metal is still neutral at the step. If its charge has fully compensated $-P_s$, the field runs from 0.49 to 0.32 MV/cm, the slope is 1.57 and 63% is reached only at about 220 ns. The price is a transistor gate of 240 µm² for a ferroelectric of 4 µm², far from a scaled device. Heating from 300 to 358 K would raise the speed at the field for $c=1/2$, which is 0.49 MV/cm, by a factor of 1.39 if $E_a$ varies as $1/T$; this shortens $t_0^{(N)}$ by the same factor and leaves the exponent unchanged as long as $v$ is constant in time. A 50 ohm series resistance drops about 1 mV at the current peak, which is negligible beside 5 V.

In polycrystalline hafnium oxide films, grain boundaries may stop the walls, and different grains may see different fields. The infinite-medium law is then doubtful. Even if each region follows $e^{-kt^n}$ with the same $n$, a spread of $k$ changes the slope. With $s=t^n$, the total has $A(s)=-\ln\langle e^{-ks}\rangle$. Its second derivative in $s$ is minus the variance of $k$ under the weight $e^{-ks}$, so $A$ is concave, and $A(0)=0$. A concave curve from the origin has $s\,dA/ds\le A$, and therefore

$$
\frac{d\ln A}{d\ln t}=n\,\frac{s}{A}\frac{dA}{ds}\le n .
$$

A spread of the local rate constants $k$ thus lowers the measured exponent, as falling wall speed does. A spread in the times at which regions begin to switch can instead raise it at early times, while more and more regions join in, much as steady nucleation does. The later course depends on the tail of the delays. With an exponential tail the exponent falls below $n$ and tends to 1; with a latest starting time it lies above $n$ at sufficiently late times, though not necessarily as soon as all regions have started, and approaches $n$ from above. The values $d$ and $d+1$ can be read as statements about nucleation when the dimension of growth is known, the walls have been shown to keep their speed, the nuclei are randomly placed and start small, and the sample is uniform and large compared with the distance between nuclei. Even then they distinguish only between the two histories assumed here. A nucleation rate that rises in proportion to time, for example, gives $d+2$. The numerical output lists the inputs and main results of the example.

## Computed values

```
SIMULATED GROWTH (dimensionless, v = 1)
1D pre-existing: n sim 1.00, theory 1.00; c(1) 0.917, 0.918
2D pre-existing: n sim 1.99, theory 2.00; c(1) 0.917, 0.919
3D pre-existing: n sim 2.99, theory 3.00; c(1) 0.920, 0.919
1D steady: n sim 1.99, theory 2.00; c(1) 0.916, 0.918
2D steady: n sim 2.98, theory 3.00; c(1) 0.920, 0.919
3D steady: n sim 4.01, theory 4.00; c(1) 0.919, 0.919
2D steady, squares: n sim 3.01, theory 3.00; c(1) 0.909, 0.909
2D both sources: n sim 2.40, theory 2.42; c(1) 0.918, 0.919
linear growth: 1206 phantoms, 0 of 8000 points altered
parabolic growth: 1839 phantoms, 508 of 8000 points altered
Discs touching: c lattice 0.785, random 0.544
EXAMPLE INPUTS (round, roughly typical)
Wall speed 1.0 nm/ns; film 100 nm
Nuclei N 10 /um^2; rate J 50 /(um^2 us)
Gate side 2.0 um; Ps 60 uC/cm^2; drive 5.0 V
KINETIC RESULTS
t0: pre-existing 178.4 ns, steady 267.3 ns
t 50 ns: c pre 0.0755, steady 0.0065
t 100 ns: c pre 0.2696, steady 0.0510
t 200 ns: c pre 0.7154, steady 0.3422
t 300 ns: c pre 0.9408, steady 0.7568
t 400 ns: c pre 0.9934, steady 0.9650
Peak pre: 126.2 ns, 577 A/cm^2, t*rate 0.6065
Peak steady: 233.5 ns, 528 A/cm^2, t*rate 1.0268
Both sources at 200 ns: local exponent 2.250
NEGLECTED EFFECTS: GEOMETRY (pre-existing nuclei)
c(t0): infinite 0.632, 2.0 um gate 0.599, 0.5 um gate 0.503
Never switched: 2.0 um 4.2e-18, 0.5 um 0.082
c(t0) if growth through film is also 1.0 nm/ns: 0.590
Start radius 5 nm: exponent at t0 1.945
NEGLECTED EFFECTS: GATE STACK
SiO2 3.0 nm, eps 3.9; film eps 200; area ratio 60
Activation field 1.0 MV/cm; silicon swing 1.1 V
Film field at c=1/2: 0.487 MV/cm
oxide: field 0.572 to 0.403 MV/cm, speed 1.35 to 0.65 nm/ns
  63% at 154.2 ns; n there 1.57, 10-90% 1.69
oxide+silicon: field 0.626 to 0.349 MV/cm, speed 1.57 to 0.44 nm/ns
  63% at 144.0 ns; n there 1.37, 10-90% 1.53
Oxide field at c=1: 3.24 MV/cm; from Ps at area ratio 1: 174 MV/cm
Tunnelling: barrier 3.1 eV, mass 0.5 m_e, oxide drop 0.97 V
Tunnelled share of oxide charge in 1 us: 8.7e-08
Speed ratio 358 K/300 K, activation ~ 1/T: 1.39
Peak drop in 50 ohm: 1.15 mV
```
